\section*{Shot Noise of One-Way Tunnelling Through a Single Trap, part 2}

A trap in a gate dielectric passes single electrons from the silicon channel (cathode) to the gate (anode). At 9.5 fA its noise density is $1.52\times10^{-33}$ A$^2$/Hz, half the value for independent electrons. We seek the depth at which this happens, and how far a real stack disturbs it.

An empty trap fills at the total rate $c$, both spins included, and a filled one empties into the anode at the rate $e$. The elementary charge is $q$. With $a=c+e$, the mean electron rate is $R=ce/a$ and the current is $I=qR$. The Fano factor is $F=S(0)/(2qI)$, where $S(0)$ is the one-sided noise density at zero frequency. For this trap
\[
F=\frac{c^2+e^2}{(c+e)^2},
\]
with the minimum $1/2$ at $c=e$. This assumes single occupation, constant rates, no reverse transitions and no parallel current. If electrons return to the cathode at rate $r$, $F=1-2ce/(c+e+r)^2$.

Let $n$ be the trap's occupation (0 or 1) and $N$ the number of emissions. Their covariance tends to $-ep^2/a$, with $p=c/a$. Counting emissions in a window $T$ gives
\[
F_T=1-\frac{2ce}{a^2}\left[1-\frac{1-\exp(-aT)}{aT}\right].
\]
The circuit charge $Q$ moves partly at capture and partly at emission, which does not affect $S(0)$.

The example is an n-channel silicon transistor with a TiN gate at 300 K. Values for SiO$_2$ and HfO$_2$ respectively are:
\begin{itemize}
\item thickness: 0.7 and 5.0 nm
\item relative permittivity: 3.9 and 20 (silicon 11.7)
\item band edge above that of silicon: 3.1 and 1.5 eV
\item tunnelling mass: 0.50 and 0.20 electron masses
\item field: 5.13 and 1.00 MV/cm
\item voltage drop: 0.359 and 0.500 V
\end{itemize}
The trap level is 1.3 eV below the local HfO$_2$ band edge, and the gate Fermi level 1.95 eV below that edge at the gate. Energies are counted from the silicon band edge at the interface. The lowest channel level is $E_s=0.157$ eV in a uniform well field of 0.855 MV/cm; a self-consistent calculation gives 0.21 eV.

The tunnelling rates are estimated semiclassically. Under a barrier of height $U$ the wave function decays at the rate $\kappa=\sqrt{2mU}/\hbar$, and the probability decays twice as fast. In a field $\mathcal E$ the barrier falls linearly from $U_0$ to $U_1$, and the exponent is
\begin{align}
G&=\frac{2\sqrt{2m}}{\hbar}\int_0^{d}\sqrt{U_0-q\mathcal Ey}\,dy\nonumber\\
&=\frac{4\sqrt{2m}}{3\hbar q\mathcal E}\left(U_0^{3/2}-U_1^{3/2}\right),\qquad U_1=U_0-q\mathcal Ed .
\end{align}
Each rate is written as $\nu\exp(-G)$ with the common rough prefactor $\nu=10^{12}$ s$^{-1}$. This prefactor stands for the attempt frequency and for the part played by lattice vibrations, which take up the energy released at capture.

Consider a trap 1.733 nm inside the HfO$_2$. On the way in, the barrier in the SiO$_2$ falls from $3.1-0.157=2.943$ eV to 2.584 eV, which contributes 8.43 to the exponent. In the HfO$_2$ it falls from $1.5-0.359-0.157=0.984$ eV to 0.811 eV and contributes 7.52. On the way out, the electron starts 1.3 eV below the band edge and crosses the remaining 3.267 nm, over which the barrier falls to 0.973 eV. That exponent is 15.95, equal to the sum $8.43+7.52$. The two rates are equal:
\begin{equation}
c=e=10^{12}\exp(-15.948)\ \mathrm{s^{-1}}\approx1.185\times10^{5}\ \mathrm{s^{-1}} .
\end{equation}
The balanced trap is nearer to the silicon than to the gate because the SiO$_2$, though thin, accounts for about half of the exponent on the way in.

The electron rate is $R=c/2=5.93\times10^4$ s$^{-1}$ and the current is $qR=9.5$ fA. With $F=1/2$ the noise density is $S(0)=qI=1.52\times10^{-33}$ A$^2$/Hz, the value met at the outset. The share of the charge that the circuit sees at capture equals the share of the voltage dropped before the trap, $(0.359+0.173)/0.859=0.62$. It has no effect on $S(0)$.

The sensitivity to position follows from the exponents. Moving the trap deeper by $dx$ adds a slice of barrier of height 0.811 eV to the way in, so $\ln c$ falls at the rate $2\kappa=4.13$ nm$^{-1}$. On the way out the trap level follows the band edge, and the barrier seen from the trap keeps its shape but loses its last slice, of height 0.973 eV. Hence $\ln e$ rises at 4.52 nm$^{-1}$. The ratio $c/e$ therefore changes by a factor of about $\exp(8.65\times0.2)\approx5.6$ over 0.2 nm. The full calculation gives $c/e=5.64$ and $F=0.744$ for a trap 0.2 nm nearer to the silicon, and $c/e=0.178$ and $F=0.744$ for one 0.2 nm nearer to the gate. At a displacement of 0.5 nm either way $F$ has risen to 0.974. Half noise thus belongs to a layer a few tenths of a nanometre thick.

This raises the question of what a film with many traps would show. Let independent traps be spread evenly in depth, and let their rates vary as
\begin{equation}
c=\gamma\exp(-u),\qquad e=\gamma\exp(u),
\end{equation}
where $u$ is proportional to the distance from the balanced plane and $\gamma$ is the common rate there. Then
\begin{equation}
R=\frac{\gamma}{2\cosh u},\qquad F=1-\frac{2\gamma^2}{4\gamma^2\cosh^2u}=1-\frac{1}{2\cosh^2u}.
\end{equation}
For independent traps the variances add, and so do the means. The total Fano factor is the average of $F$ weighted by current:
\begin{equation}
F_{\rm film}=\frac{\int RF\,du}{\int R\,du}
=1-\frac12\,\frac{\int_{-\infty}^{\infty}\cosh^{-3}u\,du}{\int_{-\infty}^{\infty}\cosh^{-1}u\,du}.
\end{equation}
The substitution $\sinh u=\tan\theta$ gives $\cosh u=1/\cos\theta$ and $du=d\theta/\cos\theta$. The lower integral becomes $\int d\theta=\pi$ and the upper one $\int\cos^2\theta\,d\theta=\pi/2$, both taken from $-\pi/2$ to $\pi/2$. Hence
\begin{equation}
F_{\rm film}=1-\frac12\cdot\frac12=\frac34 .
\end{equation}
Balanced traps carry the most current, but their neighbours carry enough to raise the noise well above one half. For the stack of the example, with the tunnelling exponents integrated through the whole HfO$_2$, the average is 0.754. Exact agreement with $3/4$ is not expected, because the rates in the stack are not exactly the simple exponentials assumed above. Both values describe many traps of equal depth in energy that do not influence one another. A sample with a few traps has its own weighted average.

The assumptions can now be examined with the numbers of the balanced trap. Reverse transitions are governed by detailed balance. In equilibrium with the channel, a singly occupiable trap with two spin states is filled $2\exp[(E_F-E_t)/kT]$ times as often as it is empty. The flows in and out must then cancel, so the return rate obeys
\begin{equation}
\frac{r}{c}=\frac12\exp\left(-\frac{E_F-E_t}{kT}\right).
\end{equation}
The trap level is $E_t=-0.332$ eV. The channel holds $1.11\times10^{13}$ electrons per cm$^2$, which at low temperature fill its lowest level up to 0.070 eV above $E_s$, so $E_F=0.227$ eV and $E_F-E_t=0.559$ eV. This gives $r/c=2.0\times10^{-10}$ at 300 K and $4.6\times10^{-8}$ at 400 K, with the levels and $E_F$ held fixed. At these temperatures some electrons occupy higher levels of the well, which lowers $E_F$ by a few hundredths of an eV and raises both ratios by a factor of two to three. For small $r$ and $c=e$ the Fano factor rises by $r/(2c)$, which is negligible here. The same argument for the gate, whose Fermi level lies 0.977 eV below the trap, gives a still smaller ratio of reverse to forward rate, $7.8\times10^{-17}$ at 300 K.

Thermal escape over the barrier is also weak. If the empty trap is positively charged, its attraction and the field together lower the barrier. The potential energy $-q^2/(4\pi\varepsilon x)-q\mathcal Ex$ has its maximum at $x=\sqrt{q/(4\pi\varepsilon\mathcal E)}$, where it equals $-2\sqrt{q^3\mathcal E/(4\pi\varepsilon)}$. With an optical relative permittivity of 4.0 the lowering is 0.379 eV and leaves 0.921 eV. With the same prefactor, thermal escape at 400 K is $2.1\times10^{-5}$ of the tunnelling emission. The tunnelling exponents above leave out the attraction of a charged trap. Including it semiclassically would move the balanced plane by only about 0.01 nm, but would raise both rates there by a factor of about 3 for a relative permittivity of 20 and about 36 for one of 4.0. The current of 9.5 fA therefore belongs to a trap that is neutral when empty.

Direct tunnelling through the whole stack matters more. The sheet density, the frequency at which channel electrons strike the interface and the semiclassical transmission together give $4.2\times10^{-5}$ A/cm$^2$. In a gate of 30 nm by 30 nm this is 0.040 of the trap current. Independent direct electrons have a Fano factor of one, so the total is
\begin{equation}
F=\frac{0.5+0.0402}{1+0.0402}=0.519 .
\end{equation}
If a filled trap blocked the direct current over the whole gate, which is an extreme case, $F$ would be 0.510. Halving the direct current by itself accounts for that value to three digits. With one trap and a larger gate, the direct share grows in proportion to the area. For a side of 100 nm it would be about 0.45 of the trap current, and $F$ about 0.65. These shares are good only to a factor of a few. With the self-consistent level of 0.21 eV the direct current doubles, and its share in the 30 nm gate becomes 0.07. If the electrons in higher levels at 300 K are counted with the same semiclassical transmission, the share is about 0.10 in the uniform field and 0.17 in a self-consistent well, and $F$ is 0.55 to 0.59. The share is also inversely proportional to the rough prefactor $\nu$, which sets the trap current but not the direct one. For $\nu=10^{11}$ s$^{-1}$ it would be 0.40, and $F$ would be 0.64.

The channel electrons do not all start from $E_s$. If capture took place from the Fermi level instead, and all of the extra energy helped the electron through the barrier, $c/e$ would rise to 1.50 and $F$ to 0.520. For electrons in the lowest level of the uniform-field well at low temperature this is an upper estimate, because the extra energy belongs to motion along the interface, and an electron that keeps this motion while tunnelling gains less from it. It is not a bound at working temperature. Averaged in the same way over all occupied levels, $c/e$ is about 1.5 at 300 K and 1.7 at 400 K. In a self-consistent well at 300 K it lies between about 1.8 and 2.3, with $F$ between 0.54 and 0.57, which moves the balanced plane by up to about 0.1 nm. The prefactors are a more serious matter. Capture releases energy to the lattice, and the two processes need not involve the vibrations equally. If the capture prefactor were ten times larger at fixed $e$, the trap at 1.733 nm would have $F=0.835$. The balanced position would then lie 0.266 nm deeper, in keeping with $\ln10/8.65$. The minimum of one half survives, but its location cannot be predicted to better than a few tenths of a nanometre without knowing the prefactors.

Single occupation also has a price. A second electron at the Fermi level is kept out, apart from thermal excitation, if its repulsion on the trap exceeds $E_F-E_t=0.559$ eV. Suppose instead that it could enter at no cost. The two spin levels would then act as two independent traps, each with capture rate $c/2$ and emission rate $e$. Two equal independent contributions have the same Fano factor as one, so
\begin{equation}
F=\frac{(c/2)^2+e^2}{(c/2+e)^2}=\frac{5}{9}\quad\text{at } c=e .
\end{equation}
The minimum of one half would move to $c=2e$.

The relaxation time $1/a$ is 4.2 $\mu$s. Counting emissions in windows of 10 $\mu$s gives 0.691, in windows of 100 $\mu$s 0.521, and in windows of 1 ms 0.502. The charge in the external circuit also moves at capture, which makes it smoother in short windows. With the share of 0.62 found above, the variance of $Q/q$ divided by its mean is already 0.511 at 10 $\mu$s. The square root of the noise density is 0.039 fA/$\sqrt{\mathrm{Hz}}$, and amplifier noise that is not well below this has to be measured separately and subtracted.

Set beside real devices, the interlayer thickness and the permittivities of the model are realistic, and the trap depth of 1.3 eV is a plausible value for a defect in HfO$_2$. The HfO$_2$ film is thicker than the roughly 2 nm used in scaled logic transistors, and the gate-to-channel voltage of 1.54 V is above their usual supply. The fields are 0.51 and 0.25 of rough breakdown values for SiO$_2$ and HfO$_2$. In a thinner film direct tunnelling gains on trap current, since its exponent contains the whole thickness while the balanced trap divides the path. With 2.0 nm of HfO$_2$ at the same fields, the balanced plane lies only 0.17 nm from the SiO$_2$, the direct current through the same gate area is about 2.6 times the trap current, and the total $F$ is about 0.86. The halved noise would then be largely hidden. One trap under this gate corresponds to $1.1\times10^{11}$ cm$^{-2}$, and a film with more traps no longer offers a single path. For independent traps in parallel that moves $F$ from 0.50 towards 0.75, while a tenfold mismatch of prefactors moves a given trap to 0.83. Traps within about 3 nm of one another can pass electrons between them at rates comparable with $e$, and are then not independent. Two traps in series with three equal rates give $F=0.36$, and in this stack such an aligned pair would carry about a hundred times the current of the single balanced trap. A measured value near one half would be consistent with a balanced trap that dominates the current, but would not by itself prove one. The numerical output that follows lists the inputs and the main results.

\section*{Computed values}
\begin{verbatim}
TESTS, rates c = 1.0 and e = 0.4 (arbitrary unit)
F from counted distribution: 0.591837 ; formula: 0.591837
covariance of N and n at long time: -0.145773
minimum found at c/e = 1.00000 with F = 0.500000
F at c/e = 2, 10, 100: 0.5556 0.8347 0.9804
evenly spread traps, exponential rates: F = 0.75000
INPUTS (rough typical values)
SiO2 and HfO2 thickness: 0.7 and 5.0 nm
permittivity SiO2, HfO2, Si: 3.9 20.0 11.7
band steps Si to SiO2, Si to HfO2: 3.1 and 1.5 eV
tunnelling mass SiO2, HfO2: 0.50 and 0.20 m_e
trap depth below HfO2 band: 1.30 eV
gate Fermi level below HfO2 band: 1.95 eV
common rate prefactor: 1.0e+12 1/s
gate area: 30 nm x 30 nm
Si mass normal, in plane: 0.92 and 0.19 m_e; valleys: 2
STACK
field in HfO2 and SiO2: 1.00 and 5.13 MV/cm
voltage across SiO2 and HfO2: 0.359 and 0.500 V
mean field in channel well: 0.855 MV/cm
channel level above Si band edge: 0.157 eV
channel sheet density: 1.11e+13 1/cm2
channel Fermi level above that level: 0.070 eV
gate-to-channel voltage: 1.536 V
BALANCED TRAP
distance from SiO2/HfO2 interface: 1.733 nm
trap level from Si band edge: -0.332 eV
capture rate, emission rate: 1.185e+05 and 1.185e+05 1/s
electron rate: 5.926e+04 1/s ; current: 9.495 fA
F = 0.5000 ; noise density S(0) = 1.521e-33 A2/Hz
share of charge seen at capture: 0.620
trap shifted -0.5 nm: c/e = 75.6089, F = 0.9742
trap shifted -0.2 nm: c/e = 5.6393, F = 0.7441
trap shifted +0.2 nm: c/e = 0.1775, F = 0.7440
trap shifted +0.5 nm: c/e = 0.0133, F = 0.9741
traps spread evenly through this HfO2: F = 0.7539
NEGLECTED EFFECTS
reverse/forward rate at cathode, gate, 300 K: 2.0e-10 7.8e-17
reverse/forward rate at cathode, gate, 400 K: 4.6e-08 9.9e-13
field lowering (optical permittivity 4.0): 0.379 eV
thermal / tunnel emission at 400 K: 2.1e-05
direct tunnelling density: 4.24e-05 A/cm2
direct / trap current in this area: 0.0402
F with direct current: 0.5193 ; if filled trap blocks it: 0.5100
capture from Fermi level instead: c/e = 1.499, F = 0.5200
capture prefactor x10: F = 0.8347, balance moves 0.266 nm
second electron at no energy cost: F = 0.5556
charging energy needed to exclude it: above 0.559 eV
relaxation time 1/(c+e): 4.219 us
F in windows of 10 us, 100 us, 1 ms: 0.6912 0.5211 0.5021
field / rough breakdown field, SiO2 and HfO2: 0.51 and 0.25
\end{verbatim}
